# Thermal Coulomb-blockade peaks and the temperature read from them: test program

```python
"""Thermally broadened Coulomb-blockade conductance peaks.

Result under test, with x = (energy cost of adding an electron)/(k T):
  one non-degenerate level: G/Gmax = 1/cosh(x/2)^2, FWHM = 3.53 k T
  metallic island:          G/Gmax = x/sinh(x),     FWHM = 4.35 k T
and the temperature error made by fitting one shape to the other peak.
Energies are in micro-eV. A level coupling is hbar*Gamma in micro-eV and
gives G in e^2/hbar; a metal coupling is a barrier conductance in micro-S
and gives G in micro-S. The curves are computed from stationary master
equations at small bias and compared with the closed formulas.
"""
import numpy as np
import mpmath
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, curve_fit, minimize_scalar
from scipy.special import expit

# ---------------- example parameters (rough typical values) -------------
temperature = 0.100                      # K
field = 5.0                              # T, in the plane of the devices
g_factor = 0.44                          # magnitude, electrons in GaAs
dot_charging, dot_spacing = 1000.0, 300.0    # micro-eV
dot_couplings = (0.1, 0.1)               # hbar*Gamma of each barrier
dot_lever, metal_lever = 0.10, 0.02
metal_charging = 500.0                   # e^2/C in micro-eV
metal_couplings = (1.0, 1.0)             # micro-S, i.e. 1 Mohm each
island_nm = (1000.0, 100.0, 30.0)
excitation = 2.0                         # micro-V across the device

kt = const.k * temperature / const.e * 1e6
zeeman = g_factor * const.physical_constants[
    "Bohr magneton in eV/T"][0] * field * 1e6
quantum_unit = const.e**2 / const.hbar * 1e6      # e^2/hbar in micro-S


# ---------------- closed formulas --------------------------------------
def level_shape(x):
    return 1.0 / np.cosh(np.asarray(x) / 2)**2


def metal_shape(x):
    x = np.asarray(x, dtype=float)
    safe = np.where(np.abs(x) < 1e-6, 1e-6, x)
    return safe / np.sinh(safe)


level_width = 2 * np.log(3 + 2 * np.sqrt(2))
metal_half = brentq(lambda x: np.sinh(x) - 2 * x, 1.0, 4.0)
metal_width = 2 * metal_half
width_ratio = metal_width / level_width


# ---------------- master equations -------------------------------------
# Each rate function returns the linked state pairs (fewer, more electrons)
# and the rates in and out per unit coupling to a lead at zero energy.
def level_rates(cost, thermal):
    x = np.array([cost]) / thermal
    return [(0, 1)], expit(-x), expit(x)


def spin_rates(splitting):
    def rates(cost, thermal):
        x = np.array([cost, cost + splitting]) / thermal
        return [(0, 1), (0, 2)], expit(-x), expit(x)
    return rates


def metal_rates(cost, thermal):
    """Golden-rule integrals over lead and island electrons, four charges."""
    step = 0.2
    energy = np.arange(-120, 120 + step / 2, step)[None, :]
    costs = (cost + metal_charging * np.array([-1, 0, 1])) / thermal
    island = energy - costs[:, None]
    enter = np.sum(expit(-energy) * expit(island), axis=1) * step * thermal
    leave = np.sum(expit(-island) * expit(energy), axis=1) * step * thermal
    return [(0, 1), (1, 2), (2, 3)], enter, leave


def conductance(rates, couplings, cost, thermal, bias):
    """Odd part of the stationary current divided by the bias."""
    flows = []
    for v in (bias, -bias):
        pairs, in_l, out_l = rates(cost - v / 2, thermal)
        _, in_r, out_r = rates(cost + v / 2, thermal)
        in_l, out_l = couplings[0] * in_l, couplings[0] * out_l
        in_r, out_r = couplings[1] * in_r, couplings[1] * out_r
        size = 1 + max(high for _, high in pairs)
        matrix = np.zeros((size, size))
        for k, (low, high) in enumerate(pairs):
            up, down = in_l[k] + in_r[k], out_l[k] + out_r[k]
            matrix[high, low] += up
            matrix[low, low] -= up
            matrix[low, high] += down
            matrix[high, high] -= down
        matrix[0, :] = 1.0
        source = np.zeros(size)
        source[0] = 1.0
        prob = np.linalg.solve(matrix, source)
        flows.append(sum(prob[low] * in_l[k] - prob[high] * out_l[k]
                         for k, (low, high) in enumerate(pairs)))
    return (flows[0] - flows[1]) / (2 * bias)


def full_width(curve, thermal):
    """FWHM and peak position of a curve, both in units of k T."""
    top = minimize_scalar(lambda d: -curve(d), method="bounded",
                          bounds=(-2 * thermal, 2 * thermal),
                          options={"xatol": 1e-6 * thermal})
    half = -top.fun / 2
    left = brentq(lambda d: curve(d) - half, top.x - 10 * thermal, top.x)
    right = brentq(lambda d: curve(d) - half, top.x, top.x + 10 * thermal)
    return (right - left) / thermal, top.x / thermal


small = 1e-3 * kt
# Shapes and absolute heights, with unequal barriers
for x in (-6.0, -2.5, -0.7, 0.0, 1.3, 4.0):
    a, b = 0.1, 0.3
    series = a * b / (a + b)
    found = conductance(level_rates, (a, b), x * kt, kt, small)
    assert abs(found / (series / (4 * kt) * level_shape(x)) - 1) < 1e-5
    found = conductance(metal_rates, (a, b), x * kt, kt, small)
    assert abs(found / (series / 2 * metal_shape(x)) - 1) < 1e-5


def dot_curve(d, bias=small):
    return conductance(level_rates, dot_couplings, d, kt, bias)


def metal_curve(d, bias=small):
    return conductance(metal_rates, metal_couplings, d, kt, bias)


level_found = full_width(dot_curve, kt)[0]
metal_found = full_width(metal_curve, kt)[0]
assert abs(level_found - level_width) < 1e-4
assert abs(metal_found - metal_width) < 1e-4

# Peak heights at T and 2T, for sequential tunnelling only
dot_height = dot_curve(0.0) * quantum_unit
metal_height = metal_curve(0.0)
dot_height_2t = quantum_unit * conductance(
    level_rates, dot_couplings, 0.0, 2 * kt, small)
metal_height_2t = conductance(
    metal_rates, metal_couplings, 0.0, 2 * kt, small)
assert abs(dot_height_2t / dot_height - 0.5) < 1e-5
assert abs(metal_height_2t / metal_height - 1.0) < 1e-5


# ---------- crossover: evenly spaced non-degenerate levels, fixed number
def canonical_sums(weights, number):
    sums = np.zeros(number + 1)
    sums[0] = 1.0
    for weight in weights:
        sums[1:] += weight * sums[:-1]
    return sums


def crossover_width(spacing):
    """FWHM in k T for level spacing in k T, fast internal relaxation."""
    filled = max(4, int(np.ceil(15 / spacing)))
    levels = spacing * (np.arange(2 * filled) - filled + 0.5)
    weights = np.exp(-levels)
    sums = canonical_sums(weights, filled + 1)
    empty = np.array([canonical_sums(np.delete(weights, p), filled)[filled]
                      for p in range(2 * filled)]) / sums[filled]
    ratio = sums[filled + 1] / sums[filled]

    def one_way_flow(x):
        offset = x - spacing / 2
        return (np.sum(empty * expit(-(levels + offset)))
                / (1 + ratio * np.exp(-offset)))
    return full_width(one_way_flow, 1.0)[0]


spacings = (0.25, 0.5, 1.0, 3.0, 10.0)
crossover = {s: crossover_width(s) for s in spacings}
assert abs(crossover[10.0] - level_width) < 2e-3
# The approach to the metal is linear in the spacing: extrapolate to zero;
# the tolerance allows for the remaining quadratic term.
metal_limit = 2 * crossover[0.25] - crossover[0.5]
assert abs(metal_limit - metal_width) < 0.015

# ---------------- fitting the wrong shape ------------------------------


def wrong_fit(shape, x, data):
    """Temperature factor and largest misfit as a fraction of the peak."""
    def model(u, height, factor):
        return height * shape(u / factor)
    best, _ = curve_fit(model, x, data, p0=(1.0, 1.0))
    return best[1], np.max(np.abs(data - model(x, *best))) / np.max(data)


grid = np.linspace(-25, 25, 201)
dot_data = np.array([dot_curve(x * kt) for x in grid]) / dot_curve(0.0)
metal_data = np.array([metal_curve(x * kt) for x in grid]) / metal_height
hot_factor, hot_misfit = wrong_fit(level_shape, grid, metal_data)
cold_factor, cold_misfit = wrong_fit(metal_shape, grid, dot_data)
assert abs(hot_factor * cold_factor - 1) < 1e-4


def negative_overlap(t):
    value = 2 * quad(lambda x: float(metal_shape(x) * level_shape(x / t)),
                     0, 50)[0]
    return -value**2 / t


overlap_factor = minimize_scalar(negative_overlap, bounds=(0.8, 1.8),
                                 method="bounded",
                                 options={"xatol": 1e-7}).x
assert abs(overlap_factor - hot_factor) < 1e-4

top_grid = np.linspace(-0.3, 0.3, 31)
top_data = np.array([metal_curve(x * kt) for x in top_grid]) / metal_height
top_factor = wrong_fit(level_shape, top_grid, top_data)[0]
assert abs(top_factor - np.sqrt(1.5)) < 2e-3

# ---------------- sizes of neglected effects ---------------------------


def spin_width(splitting):
    rates = spin_rates(splitting)
    return full_width(lambda d: conductance(
        rates, dot_couplings, d, kt, small), kt)


degenerate_width, degenerate_shift = spin_width(0.0)
split_width = spin_width(zeeman)[0]
assert abs(degenerate_width
           - 2 * np.arccosh(2 + 3 / (2 * np.sqrt(2)))) < 1e-4
assert abs(degenerate_shift - np.log(2) / 2) < 1e-3

# Lorentzian of full width hbar*(Gamma_L + Gamma_R) averaged thermally
half_life_width = sum(dot_couplings) / 2 / kt
angles = (np.arange(20000) + 0.5) * np.pi / 20000 - np.pi / 2
shifts = half_life_width * np.tan(angles)


def lifetime_curve(x):
    u = x + shifts
    return np.mean(4 * expit(u) * expit(-u))


argument = mpmath.mpf("0.5") + mpmath.mpc(half_life_width, 1.5) / (
    2 * mpmath.pi)
trigamma_value = float(2 * mpmath.re(mpmath.psi(1, argument))
                       / mpmath.pi**2)
assert abs(lifetime_curve(1.5) - trigamma_value) < 1e-6
lifetime_width = full_width(lifetime_curve, 1.0)[0]

dot_bias_width = full_width(lambda d: dot_curve(d, excitation), kt)[0]
metal_bias_width = full_width(lambda d: metal_curve(d, excitation), kt)[0]

# Free-electron level spacing of the aluminium island, both spins counted
density = 3 * 2700.0 / 26.98e-3 * const.N_A
fermi = (const.hbar**2 * (3 * np.pi**2 * density)**(2 / 3)
         / (2 * const.m_e) / const.e * 1e6)
electrons = density * np.prod(island_nm) * 1e-27
island_spacing = 2 * fermi / (3 * electrons)

# Virtual tunnelling: leading-logarithm reduction of the charging cost
virtual = (const.h * sum(metal_couplings) * 1e-6
           / (4 * np.pi**2 * const.e**2))
cutoff, probe = metal_charging / kt, 0.05
shift_integral = quad(lambda w: w / (w - probe) - w / (w + probe),
                      1.0, cutoff)[0]
assert abs(shift_integral / (2 * probe * np.log(cutoff)) - 1) < 1e-3
virtual_fraction = 2 * virtual * np.log(cutoff)


def percent(new, old):
    return 100 * (new / old - 1)


# ---------------- printed numbers --------------------------------------
t_mk = temperature * 1e3
print(f"temperature: {t_mk:.1f} mK; kT: {kt:.3f} ueV")
print(f"level FWHM, formula: {level_width:.4f} kT")
print(f"level FWHM, master equation: {level_found:.4f} kT")
print(f"metal half width, root of sinh x = 2x: {metal_half:.4f} kT")
print(f"metal FWHM, formula: {metal_width:.4f} kT")
print(f"metal FWHM, master equation: {metal_found:.4f} kT")
print(f"width ratio metal/level: {width_ratio:.4f}")
for s in spacings:
    print(f"FWHM at level spacing {s:.2f} kT: {crossover[s]:.4f} kT")
print(f"FWHM extrapolated to zero spacing: {metal_limit:.4f} kT")
print(f"dot: charging {dot_charging:.0f} ueV, orbital spacing "
      f"{dot_spacing:.0f} ueV")
print(f"dot: hbar*Gamma per barrier {dot_couplings[0]:.2f} ueV, "
      f"lever arm {dot_lever:.2f}")
print(f"dot: charging/kT {dot_charging/kt:.1f}, "
      f"orbital spacing/kT {dot_spacing/kt:.1f}")
print(f"metal: e^2/C {metal_charging:.0f} ueV, "
      f"e^2/(C kT) {metal_charging/kt:.1f}")
print(f"metal: barrier {1/metal_couplings[0]:.1f} Mohm each, "
      f"lever arm {metal_lever:.2f}")
print(f"dot FWHM: {level_width*kt:.2f} ueV")
print(f"dot FWHM on gate: {level_width*kt/dot_lever/1e3:.4f} mV")
print(f"metal FWHM: {metal_width*kt:.2f} ueV")
print(f"metal FWHM on gate: {metal_width*kt/metal_lever/1e3:.4f} mV")
print(f"dot peak G at T, 2T: {dot_height:.4f}, {dot_height_2t:.4f} uS")
print(f"metal peak G at T, 2T: {metal_height:.4f}, "
      f"{metal_height_2t:.4f} uS")
print("False temperatures (true value above):")
print(f"metal peak, level formula, FWHM: {t_mk*width_ratio:.1f} mK, "
      f"error {100*(width_ratio-1):+.1f} %")
print(f"dot peak, metal formula, FWHM: {t_mk/width_ratio:.1f} mK, "
      f"error {100*(1/width_ratio-1):+.1f} %")
print(f"metal peak, level fit, least squares: {t_mk*hot_factor:.1f} mK, "
      f"error {100*(hot_factor-1):+.1f} %")
print(f"dot peak, metal fit, least squares: {t_mk*cold_factor:.1f} mK, "
      f"error {100*(cold_factor-1):+.1f} %")
print(f"least-squares factors: {hot_factor:.4f}, {cold_factor:.4f}; "
      f"product {hot_factor*cold_factor:.5f}")
print(f"factor from overlap integral: {overlap_factor:.4f}")
print(f"factor from fit within 0.3 kT of top: {top_factor:.4f}; "
      f"sqrt(3/2) = {np.sqrt(1.5):.4f}")
print(f"largest misfit, level fit to metal: {100*hot_misfit:.2f} % of peak")
print(f"largest misfit, metal fit to dot: {100*cold_misfit:.2f} % of peak")
print("Neglected effects:")
print(f"field {field:.1f} T, g {g_factor:.2f}: Zeeman {zeeman:.1f} ueV "
      f"= {zeeman/kt:.1f} kT")
print(f"dot FWHM with this splitting: {split_width:.4f} kT")
print(f"dot FWHM, spin-degenerate: {degenerate_width:.4f} kT, "
      f"change {percent(degenerate_width, level_width):+.2f} %")
print(f"spin-degenerate peak shift: {degenerate_shift:.3f} kT")
print(f"dot FWHM change, lifetime: "
      f"{percent(lifetime_width, level_width):+.2f} %")
print(f"excitation: {excitation:.1f} uV, eV/kT {excitation/kt:.3f}")
print(f"FWHM change, steady bias of this size split equally: dot "
      f"{percent(dot_bias_width, level_width):+.2f} %, metal "
      f"{percent(metal_bias_width, metal_width):+.2f} %")
print("island size: " + " x ".join(f"{s:.0f}" for s in island_nm) + " nm")
print(f"island level spacing: {island_spacing:.4f} ueV "
      f"= {island_spacing/kt:.5f} kT")
print(f"virtual tunnelling: a = {virtual:.5f}, "
      f"2a ln(E_C/kT) = {100*virtual_fraction:.2f} %")
print("all tests passed")
```

Running it gives:

```
temperature: 100.0 mK; kT: 8.617 ueV
level FWHM, formula: 3.5255 kT
level FWHM, master equation: 3.5255 kT
metal half width, root of sinh x = 2x: 2.1773 kT
metal FWHM, formula: 4.3546 kT
metal FWHM, master equation: 4.3546 kT
width ratio metal/level: 1.2352
FWHM at level spacing 0.25 kT: 4.3341 kT
FWHM at level spacing 0.50 kT: 4.3122 kT
FWHM at level spacing 1.00 kT: 4.2630 kT
FWHM at level spacing 3.00 kT: 3.9183 kT
FWHM at level spacing 10.00 kT: 3.5260 kT
FWHM extrapolated to zero spacing: 4.3561 kT
dot: charging 1000 ueV, orbital spacing 300 ueV
dot: hbar*Gamma per barrier 0.10 ueV, lever arm 0.10
dot: charging/kT 116.0, orbital spacing/kT 34.8
metal: e^2/C 500 ueV, e^2/(C kT) 58.0
metal: barrier 1.0 Mohm each, lever arm 0.02
dot FWHM: 30.38 ueV
dot FWHM on gate: 0.3038 mV
metal FWHM: 37.53 ueV
metal FWHM on gate: 1.8763 mV
dot peak G at T, 2T: 0.3531, 0.1765 uS
metal peak G at T, 2T: 0.2500, 0.2500 uS
False temperatures (true value above):
metal peak, level formula, FWHM: 123.5 mK, error +23.5 %
dot peak, metal formula, FWHM: 81.0 mK, error -19.0 %
metal peak, level fit, least squares: 123.7 mK, error +23.7 %
dot peak, metal fit, least squares: 80.8 mK, error -19.2 %
least-squares factors: 1.2372, 0.8083; product 1.00000
factor from overlap integral: 1.2372
factor from fit within 0.3 kT of top: 1.2250; sqrt(3/2) = 1.2247
largest misfit, level fit to metal: 0.14 % of peak
largest misfit, metal fit to dot: 0.14 % of peak
Neglected effects:
field 5.0 T, g 0.44: Zeeman 127.3 ueV = 14.8 kT
dot FWHM with this splitting: 3.5255 kT
dot FWHM, spin-degenerate: 3.5679 kT, change +1.20 %
spin-degenerate peak shift: 0.347 kT
dot FWHM change, lifetime: +0.44 %
excitation: 2.0 uV, eV/kT 0.232
FWHM change, steady bias of this size split equally: dot +0.14 %, metal +0.07 %
island size: 1000 x 100 x 30 nm
island level spacing: 0.0143 ueV = 0.00166 kT
virtual tunnelling: a = 0.00131, 2a ln(E_C/kT) = 1.06 %
all tests passed
```
